# Slab dipole and polarisability from uncorrected periodic cells: a numerical check

```python
"""
Result under test: a slab in a periodic cell of height L, without dipole
correction, has a dipole per area m(L) that obeys, within linear response,
    1/m = 1/m0 - (alpha / (eps0 * m0)) / L .
m0    : dipole per area of the isolated slab in zero field
alpha : dm/dE, with E the uniform field in the vacuum outside the slab
In the code p = m/eps0 (volt), a = alpha/eps0 (nm), b = beta/eps0 (nm^2/V),
where beta is the second derivative of m with respect to E.
The slab is a two-layer jellium film (Kohn-Sham, local density approximation).
The solver works in Hartree atomic units; lengths, fields and dipoles enter
and leave it in units of nm and V.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import circulant, eigh
from scipy.optimize import brentq
from scipy.special import expit

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FIELD_UNIT = HARTREE_EV / BOHR_NM          # V/nm per atomic unit of field
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e / HARTREE_EV
RS_LEFT, RS_RIGHT = 2.0, 4.0               # density parameters in bohr
D_LEFT, D_RIGHT = 0.5, 0.6                 # layer thicknesses in nm
THICKNESS = D_LEFT + D_RIGHT
CENTRE = 0.5 * (D_RIGHT - D_LEFT)          # the layers meet at z = 0
MESH = 60                                  # grid points per nm
BOX = 3.6                                  # nm, box of the isolated slab


def xc_potential(density):
    """Slater exchange and Perdew-Zunger correlation (branch rs >= 1)."""
    rs = (3 / (4 * np.pi * density)) ** (1 / 3)
    b1, b2 = 1.0529, 0.3334
    den = 1 + b1 * np.sqrt(rs) + b2 * rs
    corr = -0.1423 * (1 + 7 / 6 * b1 * np.sqrt(rs) + 4 / 3 * b2 * rs) / den**2
    return -(3 * density / np.pi) ** (1 / 3) + corr


def solve_slab(length, mesh=MESH, periodic=True, field=0.0, start=None):
    """Self-consistent film. length in nm, field in V/nm.
    Returns p (V), vacuum field at the cell edge (V/nm, periodic cells only),
    barrier at the cell edge above the Fermi level (eV), and the potential
    energy on the grid (hartree), which can be passed on as start."""
    h = 1 / (mesh * BOHR_NM)
    count = round(length * mesh)
    first = round((CENTRE - length / 2) * mesh)
    z = (first + np.arange(count) + 0.5) * h
    z_nm = z * BOHR_NM
    n_left = 3 / (4 * np.pi * RS_LEFT**3)
    n_right = 3 / (4 * np.pi * RS_RIGHT**3)
    background = np.where((z_nm > -D_LEFT) & (z_nm < 0), n_left, 0.0)
    background += np.where((z_nm > 0) & (z_nm < D_RIGHT), n_right, 0.0)
    total = background.sum() * h
    k = 2 * np.pi * np.fft.fftfreq(count, h)
    kinetic = circulant(np.fft.ifft(k**2 / 2).real)
    if periodic:   # Poisson equation with a periodic potential
        lap = (2 - 2 * np.cos(k * h)) / h**2
        inverse = np.zeros(count)
        inverse[1:] = 4 * np.pi / lap[1:]
        coulomb = circulant(np.fft.ifft(inverse).real)
    else:          # open boundaries: potential of isolated charged sheets
        coulomb = -2 * np.pi * h * np.abs(z[:, None] - z[None, :])
    applied = field / FIELD_UNIT * z
    if start is None:
        well = 0.5 * (3 * np.pi**2 * background) ** (2 / 3) + 0.2
        v = applied - np.where(background > 0, well, 0.0)
    else:
        v = start + applied
    for _ in range(80):
        energy, phi = eigh(kinetic + np.diag(v))
        phi = phi / np.sqrt(h)

        def filling(mu):
            return KT / np.pi * np.logaddexp(0, (mu - energy) / KT)

        mu = brentq(lambda x: filling(x).sum() - total,
                    energy[0] - 1, energy[0] + 3, xtol=1e-15)
        occ = filling(mu)
        density = phi**2 @ occ
        hartree = coulomb @ (density - background)
        target = hartree + xc_potential(np.maximum(density, 1e-30)) + applied
        residual = target - v
        if np.ptp(residual) < 1e-8:
            break
        # Newton step with the independent-particle response at fixed charge
        chi = np.zeros((count, count))
        for i in np.flatnonzero(occ > 1e-12):
            gap = energy[i] - energy
            same = np.abs(gap) < 1e-9
            slope = -expit((mu - energy[i]) / KT) / np.pi
            w = np.where(same, slope, (occ[i] - occ) / np.where(same, 1, gap))
            w = w * np.where(occ > 1e-12, 1, 2)
            chi += h * np.outer(phi[:, i], phi[:, i]) * ((phi * w) @ phi.T)
        row = chi.sum(axis=0)
        chi -= np.outer(chi.sum(axis=1), row) / row.sum()
        safe = np.maximum(density, 1e-7)   # affects the step, not the solution
        fxc = (xc_potential(1.001 * safe) - xc_potential(0.999 * safe)) \
            / (0.002 * safe)
        jacobian = np.eye(count) - coulomb @ chi - fxc[:, None] * chi
        step = np.linalg.solve(jacobian, residual)
        v = v + step * min(1.0, 0.3 / np.ptp(step))
    else:
        raise AssertionError("self-consistency was not reached")
    assert density.max() < 3 / (4 * np.pi)     # stays in the branch rs >= 1
    p = 4 * np.pi * h * (z @ (background - density)) * HARTREE_EV
    edge_field = (hartree[0] - hartree[-1]) / h * FIELD_UNIT
    return p, edge_field, (v[0] - mu) * HARTREE_EV, v


def isolated_response(box, mesh, probe=0.2):
    """p0, a and b of the isolated slab by finite differences in the field."""
    p_zero, _, _, v = solve_slab(box, mesh, False)
    p_plus = solve_slab(box, mesh, False, probe, v)[0]
    p_minus = solve_slab(box, mesh, False, -probe, v)[0]
    return (p_zero, (p_plus - p_minus) / (2 * probe),
            (p_plus + p_minus - 2 * p_zero) / probe**2, v)


def dielectric_dipole(count):
    """Total dipole of a linear dielectric slab with frozen charges in a
    periodic cell of count sites (site spacing 1, eps0 = 1)."""
    eps = np.ones(count)
    eps[10:22] = np.linspace(2, 6, 12)
    frozen = np.zeros(count)
    frozen[12], frozen[19] = -1.0, 1.0
    diff = np.roll(np.eye(count), 1, axis=1) - np.eye(count)
    potential = np.linalg.pinv(diff.T @ (eps[:, None] * diff)) @ frozen
    all_charge = diff.T @ (diff @ potential)
    return np.arange(count) @ all_charge, np.sum(1 - 1 / eps)


# A strictly linear slab must give a strictly straight line.
sites = np.array([40, 55, 80, 130])
linear_m = np.array([dielectric_dipole(c)[0] for c in sites])
a_dielectric = dielectric_dipole(40)[1]
s_lin, i_lin = np.polyfit(1 / sites, 1 / linear_m, 1)
line_error = np.max(np.abs((s_lin / sites + i_lin) * linear_m - 1))
assert line_error < 1e-8
assert abs(-s_lin / i_lin / a_dielectric - 1) < 1e-7

# Uncorrected periodic cells of the jellium film.
heights = np.array([3.0, 3.5, 4.0, 5.0, 6.0])
cells = [solve_slab(L) for L in heights]
p = np.array([c[0] for c in cells])
edge = np.array([c[1] for c in cells])
assert np.allclose(edge, p / heights, rtol=1e-6)   # vacuum field = m/(eps0 L)

# Isolated film: the independent reference.
p0, a, b, v_iso = isolated_response(BOX, MESH)
p_same_field = solve_slab(BOX, MESH, False, edge[0], v_iso)[0]
assert abs(p_same_field / p[0] - 1) < 1e-3

# Straight-line fit of 1/p against 1/L, and the two-cell formula.
slope, intercept = np.polyfit(1 / heights, 1 / p, 1)
p0_fit, a_fit = 1 / intercept, -slope / intercept
residuals = (1 / p - intercept - slope / heights) * p0_fit
assert np.max(np.abs(residuals)) < 5e-3
assert abs(p0_fit / p0 - 1) < 0.03 and abs(a_fit / a - 1) < 0.03
a_two = (p[2] - p[4]) / (p[2] / heights[2] - p[4] / heights[4])
p0_two = p[2] * (1 - a_two / heights[2])
assert abs(p0_two / p0 - 1) < 0.03 and abs(a_two / a - 1) < 0.03

# Extrapolating m itself linearly in 1/L is biased.
p0_naive = np.polyfit(1 / heights, p, 1)[1]
assert abs(p0_naive / p0 - 1) > 3 * abs(p0_fit / p0 - 1)

# The second-order response accounts for the departure from the line.
linear_only = (1 - a / heights) / p0
with_b = (1 - a / heights - b * p / (2 * heights**2)) / p0
err_linear = linear_only * p - 1
err_b = with_b * p - 1
assert abs(err_b[0]) < abs(err_linear[0])
assert np.max(np.abs(err_b)) < 5e-3

# A cell with too little vacuum leaves the line. The size of the departure
# holds for k_z = 0 only, and for a cell cut midway between the films:
# the densities overlap there, so m depends on the position of the cut.
short = 1.6
p_short = solve_slab(short)[0]
short_dev = (1 / p_short - intercept - slope / short) * p0_fit
assert abs(short_dev) > 2 * np.max(np.abs(residuals))

# Convergence with mesh and with the box of the isolated film.
p0_fine, a_fine = isolated_response(BOX, 100)[:2]
p0_wide, a_wide = isolated_response(4.4, MESH)[:2]
assert abs(p0_fine / p0 - 1) < 0.03 and abs(a_fine / a - 1) < 0.01
assert abs(p0_wide / p0 - 1) < 2e-3 and abs(a_wide / a - 1) < 2e-3

# Sizes of neglected effects in the smallest fitted cell.
gap_nm = heights[0] - THICKNESS
barrier = cells[0][2]
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
tunnel = np.exp(-2 * kappa * gap_nm)
super_period = 1.0
corrugation = np.exp(-2 * np.pi * gap_nm / super_period)
assert barrier > 0 and tunnel < 1e-3 and corrugation < 1e-3

print(f"density parameters: {RS_LEFT:.1f}, {RS_RIGHT:.1f} bohr")
print(f"layer thicknesses: {D_LEFT:.2f}, {D_RIGHT:.2f} nm")
print(f"temperature: {TEMPERATURE:.0f} K; mesh: {MESH} points/nm")
print("uncorrected cells: L, m/eps0, 1/L, eps0/m, vacuum field")
for L, value, e_vac in zip(heights, p, edge):
    print(f" {L:.1f} nm {value:.5f} V {1/L:.5f} 1/nm "
          f"{1/value:.5f} 1/V {e_vac:.5f} V/nm")
print(f"fit intercept: {intercept:.5f} 1/V")
print(f"fit slope: {slope:.5f} nm/V")
print(f"largest fit residual times m0/eps0: {np.max(np.abs(residuals)):.2e}")
print(f"m0/eps0 from fit: {p0_fit:.4f} V")
print(f"m0/eps0 isolated film: {p0:.4f} V")
print(f"alpha/eps0 from fit: {a_fit:.4f} nm")
print(f"alpha/eps0 isolated film: {a:.4f} nm")
print(f"fit error of m0: {100*(p0_fit/p0-1):.2f} %")
print(f"fit error of alpha: {100*(a_fit/a-1):.2f} %")
print(f"m0 from fit: {const.epsilon_0*p0_fit*1e12:.3f} pC/m")
print(f"alpha from fit: {const.epsilon_0*a_fit*1e-9:.4e} F")
print(f"two cells (4, 6 nm) m0/eps0: {p0_two:.4f} V")
print(f"two cells (4, 6 nm) alpha/eps0: {a_two:.4f} nm")
print(f"m0/eps0 if m is extrapolated in 1/L: {p0_naive:.4f} V")
print(f"its error: {100*(p0_naive/p0-1):.1f} %")
print(f"isolated film in field of 3 nm cell, m/eps0: {p_same_field:.5f} V")
print(f"beta/eps0 isolated film: {b:.5f} nm^2/V")
print(f"error of 1/m at 3 nm, linear: {100*err_linear[0]:.3f} %")
print(f"error of 1/m at 3 nm, with beta: {100*err_b[0]:.3f} %")
print(f"short cell {short:.1f} nm, m/eps0: {p_short:.4f} V")
print(f"short cell, line predicts: {1/(intercept+slope/short):.4f} V")
print(f"short cell deviation of 1/m times m0: {short_dev:.4f}")
print(f"mesh 60 to 100 per nm, shift of m0/eps0: {p0_fine-p0:.5f} V")
print(f"mesh 60 to 100 per nm, shift of alpha/eps0: {a_fine-a:.5f} nm")
print(f"box 3.6 to 4.4 nm, shift of m0/eps0: {p0_wide-p0:.1e} V")
print(f"box 3.6 to 4.4 nm, shift of alpha/eps0: {a_wide-a:.1e} nm")
print(f"vacuum width in 3 nm cell: {gap_nm:.2f} nm")
print(f"mid-vacuum barrier in 3 nm cell: {barrier:.3f} eV")
print(f"tunnelling factor across vacuum: {tunnel:.1e}")
print(f"lateral period assumed: {super_period:.1f} nm")
print(f"lateral corrugation factor: {corrugation:.1e}")
print(f"dielectric slab, largest departure from line: {line_error:.1e}")
print(f"dielectric slab, alpha/eps0 from line: {-s_lin/i_lin:.6f} sites")
print(f"dielectric slab, sum of 1-1/eps: {a_dielectric:.6f} sites")
print("done: every assertion held")
```

Output:

```
density parameters: 2.0, 4.0 bohr
layer thicknesses: 0.50, 0.60 nm
temperature: 300 K; mesh: 60 points/nm
uncorrected cells: L, m/eps0, 1/L, eps0/m, vacuum field
 3.0 nm 1.40248 V 0.33333 1/nm 0.71302 1/V 0.46749 V/nm
 3.5 nm 1.27354 V 0.28571 1/nm 0.78521 1/V 0.36387 V/nm
 4.0 nm 1.19136 V 0.25000 1/nm 0.83938 1/V 0.29784 V/nm
 5.0 nm 1.09262 V 0.20000 1/nm 0.91523 1/V 0.21852 V/nm
 6.0 nm 1.03539 V 0.16667 1/nm 0.96582 1/V 0.17256 V/nm
fit intercept: 1.21860 1/V
fit slope: -1.51680 nm/V
largest fit residual times m0/eps0: 2.01e-05
m0/eps0 from fit: 0.8206 V
m0/eps0 isolated film: 0.8204 V
alpha/eps0 from fit: 1.2447 nm
alpha/eps0 isolated film: 1.2461 nm
fit error of m0: 0.02 %
fit error of alpha: -0.11 %
m0 from fit: 7.266 pC/m
alpha from fit: 1.1021e-20 F
two cells (4, 6 nm) m0/eps0: 0.8205 V
two cells (4, 6 nm) alpha/eps0: 1.2450 nm
m0/eps0 if m is extrapolated in 1/L: 0.6582 V
its error: -19.8 %
isolated film in field of 3 nm cell, m/eps0: 1.40248 V
beta/eps0 isolated film: -0.00476 nm^2/V
error of 1/m at 3 nm, linear: -0.061 %
error of 1/m at 3 nm, with beta: 0.003 %
short cell 1.6 nm, m/eps0: 2.9905 V
short cell, line predicts: 3.6955 V
short cell deviation of 1/m times m0: 0.0523
mesh 60 to 100 per nm, shift of m0/eps0: 0.00295 V
mesh 60 to 100 per nm, shift of alpha/eps0: 0.00065 nm
box 3.6 to 4.4 nm, shift of m0/eps0: -5.2e-10 V
box 3.6 to 4.4 nm, shift of alpha/eps0: 3.3e-09 nm
vacuum width in 3 nm cell: 1.90 nm
mid-vacuum barrier in 3 nm cell: 3.349 eV
tunnelling factor across vacuum: 3.4e-16
lateral period assumed: 1.0 nm
lateral corrugation factor: 6.5e-06
dielectric slab, largest departure from line: 8.6e-13
dielectric slab, alpha/eps0 from line: 8.638773 sites
dielectric slab, sum of 1-1/eps: 8.638773 sites
done: every assertion held
```
